# Layer fields in a short-circuited polar superlattice: a program that tests the result

```python
"""Fields in a short-circuited polar superlattice of layers a and b.
Result under test, with dP = P_b - P_a and V = integral of E over a period:
  E_a = (dP*l_b + eps_b*V) / (eps_a*l_b + eps_b*l_a)
  E_b = (-dP*l_a + eps_a*V) / (eps_a*l_b + eps_b*l_a)
The ideal short circuit has V = 0. P: zero-field polarization,
eps: absolute permittivity, l: thickness, E: macroscopic field along +z.
SI units are used internally, except for band gaps in eV, carrier masses in
units of m_e and the dimensionless sheet model.
"""
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k, m_e


def layer_fields(mismatch, l_a, l_b, eps_a, eps_b, volts=0.0):
    denominator = eps_a * l_b + eps_b * l_a
    return np.array([mismatch * l_b + eps_b * volts,
                     -mismatch * l_a + eps_a * volts]) / denominator


def sheet_stack(cells, volts):
    """Explicit charged sheets, epsilon_0 = 1. Each cell is (length, charge,
    spring constant, rest separation): a fixed negative sheet and a positive
    sheet on a spring. Returns the field outside dipoles and cell averages."""
    length, charge, spring, rest = np.array(cells).T
    bounds = np.concatenate(([0.0], np.cumsum(length)))
    negative = bounds[:-1] + 0.1 * length
    separation = rest.copy()
    for _ in range(400):
        position = np.concatenate((negative, negative + separation))
        sheet_charge = np.concatenate((-charge, charge))
        order = np.argsort(position)
        edges = np.concatenate(([0.0], position[order], [bounds[-1]]))
        relative = np.concatenate(([0.0], np.cumsum(sheet_charge[order])))
        outside = (volts - np.sum(relative * np.diff(edges))) / bounds[-1]
        field = relative + outside
        on_sheet = np.empty(len(position))
        on_sheet[order] = 0.5 * (field[:-1] + field[1:])
        updated = rest + charge * on_sheet[len(cells):] / spring
        change = np.max(np.abs(updated - separation))
        separation = updated
    assert change < 1e-12
    drop = np.concatenate(([0.0], np.cumsum(field * np.diff(edges))))
    averages = np.diff(np.interp(bounds, edges, drop)) / length
    return outside, averages


def poisson_field(eps_r, polarization, step, free_sheet=None):
    """Periodic finite-volume Poisson solution; field on each cell face."""
    n = len(eps_r)
    index = np.arange(n)
    matrix = np.zeros((n, n))
    matrix[index, index] = eps_r + np.roll(eps_r, 1)
    matrix[index, (index + 1) % n] -= eps_r
    matrix[index, (index - 1) % n] -= np.roll(eps_r, 1)
    source = -(polarization - np.roll(polarization, 1))
    if free_sheet is not None:
        source = source + free_sheet
    potential = np.zeros(n)
    potential[1:] = np.linalg.solve(matrix[1:, 1:],
                                    source[1:] * step / epsilon_0)
    return (potential - np.roll(potential, -1)) / step


def profile(value_a, value_b, n_a, n_b):
    return np.concatenate((np.full(n_a, value_a), np.full(n_b, value_b)))


# Microscopic test: bulk response first, then the superlattice
cell_a = (1.0, 0.5, 0.5, 0.35)
cell_b = (1.2, 0.6, 0.45, 0.60)
bulk = []
for cell in (cell_a, cell_b):
    d_zero = sheet_stack([cell], 0.0)[0]
    d_biased = sheet_stack([cell], 0.01 * cell[0])[0]
    bulk.append((d_zero, (d_biased - d_zero) / 0.01))
(sheet_p_a, sheet_eps_a), (sheet_p_b, sheet_eps_b) = bulk
sheet_error = 0.0
for periods in (1, 3):
    for bias in (0.0, 0.08):
        cells = ([cell_a] * 4 + [cell_b] * 7) * periods
        found = sheet_stack(cells, bias * periods)[1]
        expected = layer_fields(sheet_p_b - sheet_p_a, 4 * cell_a[0],
                                7 * cell_b[0], sheet_eps_a, sheet_eps_b, bias)
        wanted = np.tile(profile(expected[0], expected[1], 4, 7), periods)
        sheet_error = max(sheet_error, np.max(np.abs(found - wanted)))
assert sheet_error < 1e-9
sheet_field = layer_fields(sheet_p_b - sheet_p_a, 4 * cell_a[0],
                           7 * cell_b[0], sheet_eps_a, sheet_eps_b)

# Rough GaN / Al0.3Ga0.7N regime, rounded model parameters
nm, mv_cm, uc_cm2 = 1e-9, 1e8, 1e-2
l_a, l_b = 3 * nm, 6 * nm
er_a, er_b = 10.4, 9.9
p_a, p_b = -3.4 * uc_cm2, -5.6 * uc_cm2
eps_a, eps_b = er_a * epsilon_0, er_b * epsilon_0
mismatch = p_b - p_a
period = l_a + l_b
field_a, field_b = layer_fields(mismatch, l_a, l_b, eps_a, eps_b)
displacement = ((p_a * l_a / eps_a + p_b * l_b / eps_b)
                / (l_a / eps_a + l_b / eps_b))
well_drop = abs(field_a) * l_a

# Direct electrostatic solution of the example
n_a, n_b = 300, 600
step = l_a / n_a
eps_grid = profile(er_a, er_b, n_a, n_b)
pol_grid = profile(p_a, p_b, n_a, n_b)
numeric = poisson_field(eps_grid, pol_grid, step)
assert np.allclose(numeric, profile(field_a, field_b, n_a, n_b), rtol=1e-7)
assert np.allclose(epsilon_0 * eps_grid * numeric + pol_grid,
                   displacement, rtol=1e-7)
doubled = poisson_field(2 * eps_grid, 2 * pol_grid, step)
assert np.allclose(doubled, numeric, rtol=1e-7)

# Thickness series: inverse well field against l_a/l_b
ratios, inverse_fields = [], []
for barrier_cells in (60, 120, 180, 240):
    series = poisson_field(profile(er_a, er_b, 60, barrier_cells),
                           profile(p_a, p_b, 60, barrier_cells), l_a / 60)
    ratios.append(60 / barrier_cells)
    inverse_fields.append(1 / series[30])
slope, intercept = np.polyfit(ratios, inverse_fields, 1)
assert np.isclose(slope, eps_b / mismatch, rtol=1e-6)
assert np.isclose(intercept, eps_a / mismatch, rtol=1e-6)
thick_limit = mismatch / eps_a
thick = poisson_field(profile(er_a, er_b, 10, 1500),
                      profile(p_a, p_b, 10, 1500), l_a / 10)
assert np.isclose(thick[5], thick_limit, rtol=0.01)

# Residual potential step, represented by a thin interface dipole
residual_volts = 0.05
dipole_cells = 5
dipole_pol = pol_grid.copy()
dipole_pol[n_a - dipole_cells:n_a] += (eps_a * residual_volts
                                     / (dipole_cells * step))
dipole_numeric = poisson_field(eps_grid, dipole_pol, step)
dipole_formula = layer_fields(mismatch, l_a, l_b, eps_a, eps_b, residual_volts)
assert np.allclose([dipole_numeric[n_a // 2], dipole_numeric[n_a + n_b // 2]],
                   dipole_formula, rtol=1e-7)
residual_change = abs(dipole_formula[0] - field_a) / abs(field_a)

# Uniform donors, all their electrons at the attracting well interface
donors = 1e17 * 1e6
free_sheet = np.full(n_a + n_b, e * donors * step)
free_sheet[n_a] -= e * donors * period
doped = poisson_field(eps_grid, pol_grid, step, free_sheet)
doping_shift = np.abs(doped - numeric)
assert np.max(epsilon_0 * eps_grid * doping_shift) <= e * donors * period
doping_change = np.max(doping_shift[:n_a]) / abs(field_a)

# Free out-of-plane strain: coupled solution against effective permittivity
piezo_a, piezo_b = 0.7, 0.9
stiff_a, stiff_b = 400e9, 390e9
coupled = np.array([[eps_a, -eps_b, piezo_a, -piezo_b],
                    [l_a, l_b, 0, 0],
                    [-piezo_a, 0, stiff_a, 0],
                    [0, -piezo_b, 0, stiff_b]])
elastic = np.linalg.solve(coupled, [mismatch, 0, 0, 0])
relaxed = layer_fields(mismatch, l_a, l_b, eps_a + piezo_a**2 / stiff_a,
                       eps_b + piezo_b**2 / stiff_b)
assert np.allclose(elastic[:2], relaxed, rtol=1e-8)
strain_change = abs(relaxed[0] - field_a) / abs(field_a)

# Smooth composition at both interfaces, P and eps mixed linearly (no bowing)
grade = 0.25 * nm
z = (np.arange(n_a + n_b) + 0.5) * step
fraction_a = sum(0.5 * (np.tanh((z - shift) / grade)
                        - np.tanh((z - shift - l_a) / grade))
                 for shift in (-period, 0, period))
graded = poisson_field(er_b + (er_a - er_b) * fraction_a,
                       p_b + (p_a - p_b) * fraction_a, step)
grading_change = abs(graded[n_a // 2] - field_a) / abs(field_a)
assert grading_change < 0.01

# Thermal carriers, temperature drift, breakdown and thickness limit
temperature, gap = 300.0, 3.4
mass_e, mass_h = 0.2, 1.0
indirect_gap = gap - well_drop
density_2d = np.sqrt(mass_e * mass_h) * m_e * k * temperature / (np.pi * hbar**2)
thermal_density = density_2d * np.exp(-indirect_gap * e / (2 * k * temperature))
assert thermal_density * e < 1e-6 * abs(mismatch)
pyro_difference, warming = 1e-6, 100.0
thermal_change = pyro_difference * warming / abs(mismatch)
breakdown = 3 * mv_cm
critical_scale = gap / well_drop
scaled = poisson_field(eps_grid, pol_grid, step * critical_scale)
assert np.isclose(abs(np.sum(scaled[:n_a])) * step * critical_scale,
                  gap, rtol=1e-7)

# Error caused by a polarization branch one quantum away
lattice = 0.319 * nm
quantum = e / (np.sqrt(3) / 2 * lattice**2)
branch_error = layer_fields(quantum, l_a, l_b, eps_a, eps_b)[0]

print(f"Sheet model bulk P_a, P_b: {sheet_p_a:.4f}, {sheet_p_b:.4f} (dimensionless)")
print(f"Sheet model eps_a, eps_b: {sheet_eps_a:.4f}, {sheet_eps_b:.4f} (dimensionless)")
print(f"Sheet model E_a, E_b at V=0: {sheet_field[0]:.5f}, {sheet_field[1]:.5f} (dimensionless)")
print(f"Sheet model largest field error: {sheet_error:.1e} (dimensionless)")
print(f"Well thickness l_a: {l_a/nm:.1f} nm")
print(f"Barrier thickness l_b: {l_b/nm:.1f} nm")
print(f"Relative permittivities a, b: {er_a:.1f}, {er_b:.1f}")
print(f"Polarizations P_a, P_b: {p_a/uc_cm2:.2f}, {p_b/uc_cm2:.2f} uC/cm2")
print(f"Mismatch P_b-P_a: {mismatch/uc_cm2:.2f} uC/cm2")
print(f"Mismatch as carrier density: {abs(mismatch)/e/1e4:.3e} cm^-2")
print(f"Well field E_a: {field_a/mv_cm:.3f} MV/cm")
print(f"Barrier field E_b: {field_b/mv_cm:.3f} MV/cm")
print(f"Well field E_a, converted: {field_a*nm:.4f} V/nm")
print(f"Poisson well field: {numeric[n_a//2]/mv_cm:.3f} MV/cm")
print(f"Poisson barrier field: {numeric[n_a+n_b//2]/mv_cm:.3f} MV/cm")
print(f"Potential drop magnitude in each layer: {well_drop:.3f} V")
print(f"Common displacement D: {displacement/uc_cm2:.3f} uC/cm2")
print(f"Well field for very thick barrier: {thick_limit/mv_cm:.3f} MV/cm")
print(f"Series slope eps_b/dP: {slope*mv_cm:.4f} cm/MV")
print(f"Series intercept eps_a/dP: {intercept*mv_cm:.4f} cm/MV")
print(f"Assumed residual V per period: {residual_volts:.3f} V")
print(f"Fields with residual V, a and b: {dipole_formula[0]/mv_cm:.3f}, {dipole_formula[1]/mv_cm:.3f} MV/cm")
print(f"Well-field change from residual V: {100*residual_change:.2f} %")
print(f"Assumed donor density: {donors/1e6:.1e} cm^-3")
print(f"Largest well-field change from doping: {100*doping_change:.2f} %")
print(f"Assumed piezo constants e33 a, b: {piezo_a:.2f}, {piezo_b:.2f} C/m2")
print(f"Assumed stiffness C33 a, b: {stiff_a/1e9:.0f}, {stiff_b/1e9:.0f} GPa")
print(f"Well-field change from free strain: {100*strain_change:.2f} %")
print(f"Out-of-plane strain in well: {elastic[2]:.2e}")
print(f"Assumed tanh grading length: {grade/nm:.2f} nm")
print(f"Central well-field change from grading, linear P and eps: {100*grading_change:.3f} %")
print(f"Assumed pyroelectric difference: {pyro_difference*1e6:.1f} uC/(m2 K)")
print(f"Assumed temperature change: {warming:.0f} K")
print(f"Field change from temperature: {100*thermal_change:.2f} %")
print(f"Assumed well band gap: {gap:.2f} eV")
print(f"Smallest indirect gap without confinement: {indirect_gap:.3f} eV")
print(f"Assumed masses, electron and hole: {mass_e:.1f}, {mass_h:.1f} m_e")
print(f"Thermal pair density without confinement (ceiling) at {temperature:.0f} K: {thermal_density/1e4:.1e} cm^-2")
print(f"Assumed rough breakdown field: {breakdown/mv_cm:.1f} MV/cm")
print(f"Well field / breakdown field: {abs(field_a)/breakdown:.2f}")
print(f"Thickness scale where drop equals gap: {critical_scale:.2f}")
print(f"l_a, l_b where drop equals gap, coherent strain assumed: {critical_scale*l_a/nm:.1f}, {critical_scale*l_b/nm:.1f} nm")
print(f"Assumed in-plane lattice constant: {lattice/nm:.3f} nm")
print(f"Polarization quantum: {quantum/uc_cm2:.1f} uC/cm2")
print(f"Well-field error from one wrong quantum: {branch_error/mv_cm:.1f} MV/cm")
print("all assertions hold")
```

Printed output:

```
Sheet model bulk P_a, P_b: 0.1000, 0.3000 (dimensionless)
Sheet model eps_a, eps_b: 2.0000, 3.0000 (dimensionless)
Sheet model E_a, E_b at V=0: 0.05833, -0.02778 (dimensionless)
Sheet model largest field error: 1.6e-15 (dimensionless)
Well thickness l_a: 3.0 nm
Barrier thickness l_b: 6.0 nm
Relative permittivities a, b: 10.4, 9.9
Polarizations P_a, P_b: -3.40, -5.60 uC/cm2
Mismatch P_b-P_a: -2.20 uC/cm2
Mismatch as carrier density: 1.373e+13 cm^-2
Well field E_a: -1.619 MV/cm
Barrier field E_b: 0.809 MV/cm
Well field E_a, converted: -0.1619 V/nm
Poisson well field: -1.619 MV/cm
Poisson barrier field: 0.809 MV/cm
Potential drop magnitude in each layer: 0.486 V
Common displacement D: -4.891 uC/cm2
Well field for very thick barrier: -2.389 MV/cm
Series slope eps_b/dP: -0.3984 cm/MV
Series intercept eps_a/dP: -0.4186 cm/MV
Assumed residual V per period: 0.050 V
Fields with residual V, a and b: -1.565, 0.866 MV/cm
Well-field change from residual V: 3.32 %
Assumed donor density: 1.0e+17 cm^-3
Largest well-field change from doping: 0.49 %
Assumed piezo constants e33 a, b: 0.70, 0.90 C/m2
Assumed stiffness C33 a, b: 400, 390 GPa
Well-field change from free strain: 1.64 %
Out-of-plane strain in well: -2.79e-04
Assumed tanh grading length: 0.25 nm
Central well-field change from grading, linear P and eps: 0.200 %
Assumed pyroelectric difference: 1.0 uC/(m2 K)
Assumed temperature change: 100 K
Field change from temperature: 0.45 %
Assumed well band gap: 3.40 eV
Smallest indirect gap without confinement: 2.914 eV
Assumed masses, electron and hole: 0.2, 1.0 m_e
Thermal pair density without confinement (ceiling) at 300 K: 1.6e-12 cm^-2
Assumed rough breakdown field: 3.0 MV/cm
Well field / breakdown field: 0.54
Thickness scale where drop equals gap: 7.00
l_a, l_b where drop equals gap, coherent strain assumed: 21.0, 42.0 nm
Assumed in-plane lattice constant: 0.319 nm
Polarization quantum: 181.8 uC/cm2
Well-field error from one wrong quantum: 133.8 MV/cm
all assertions hold
```
